# Why a high-work-function gate suppresses electron back-injection during erase: a numerical check

```python
"""Gate back-injection during erase of a charge-trap memory cell.

Result under test: at fixed gate voltage a larger gate work function W raises
the blocking-oxide field F, but raises the tunnelling exponent S as well:
    d ln S / dW = 3/(2 Phi) - 1/(F t_eq),   Phi = W - oxide affinity,
and the barrier seen from the gate Fermi level rises at every depth.
The formula holds for a parabolic oxide mass and a triangular barrier.
t_eq is the stack thickness in equivalent blocking oxide.
Internal units: nm, eV, V/nm (1 V/nm = 10 MV/cm); sheet density in 1/nm^2.
Depth x runs from the gate to the channel. Material values are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import airy

q, eps0, hbar, m0 = const.e, const.epsilon_0, const.hbar, const.m_e
HB2 = hbar**2 / (2 * m0 * q) * 1e18          # hbar^2/(2 m0), eV nm^2
SHEET = q * 1e9 / eps0                      # q/eps0, V nm
KB = const.k / q                            # eV/K

# Rough typical parameters
LAYERS = [(7.0, 3.9), (6.0, 7.5), (4.0, 3.9)]  # thickness nm, permittivity
V_ERASE = 13.0                              # magnitude of gate voltage, V
W_POLY, W_PT, W_SUB = 4.05, 5.60, 5.00      # work functions, eV
BEND = 0.20                                 # channel accumulation bending, eV
CHI_OX = 0.95                               # SiO2 electron affinity, eV
MASS = 0.42                                 # oxide tunnelling mass / m0
STORED = 0.05                               # 5e12 electrons/cm^2
PULSE = 0.010                               # s
BREAKDOWN = 10.0                            # rough SiO2 scale, MV/cm
HOLE_BARRIER = 4.7                          # eV
EPS_OPT, EPS_SI = 2.13, 11.7
MASS_SI, ACCEPTORS = 1.08, 1e-4             # DOS mass / m0; 1e17 cm^-3 in nm^-3


def thickness_eq(layers):
    return layers[0][1] * sum(t / e for t, e in layers)


def field(w, v=V_ERASE, n=0.0, layers=LAYERS):
    """Blocking field; trapped sheet is at the centre of the middle layer."""
    drop = v + w - W_SUB - BEND
    s_sub = layers[1][0] / (2 * layers[1][1]) + layers[2][0] / layers[2][1]
    return (drop - SHEET * n * s_sub) / thickness_eq(layers)


def exponent(phi, f, mass=MASS):
    return 4 / 3 * np.sqrt(mass / HB2) * phi**1.5 / f


def current(phi, f, mass=MASS):
    """Fowler-Nordheim current density at zero temperature, A/cm^2."""
    pref = q**2 / (8 * np.pi * const.h) * (f * 1e9)**2 / (phi * mass)
    return 1e-4 * pref * np.exp(-exponent(phi, f, mass))


def poisson(w, v=V_ERASE, n=0.0, layers=LAYERS, h=0.1):
    """Finite-volume vacuum-level energy relative to the gate Fermi level."""
    counts = [int(round(t / h)) for t, _ in layers]
    eps = np.repeat([e for _, e in layers], counts)
    size = len(eps) + 1
    matrix, rhs = np.zeros((size, size)), np.zeros(size)
    matrix[0, 0] = matrix[-1, -1] = 1
    rhs[0], rhs[-1] = w, W_SUB + BEND - v
    for i in range(1, size - 1):
        matrix[i, i - 1:i + 2] = eps[i - 1], -eps[i - 1] - eps[i], eps[i]
    rhs[counts[0] + counts[1] // 2] = -SHEET * n * h
    return np.arange(size) * h, np.linalg.solve(matrix, rhs), eps


def action(w, v=V_ERASE, n=0.0, layers=LAYERS):
    """WKB action in the blocking layer from the Poisson profile."""
    x, u, _ = poisson(w, v, n, layers)
    fine = np.linspace(0, layers[0][0], 100001)
    barrier = np.maximum(np.interp(fine, x, u) - CHI_OX, 0)
    return 2 * trapezoid(np.sqrt(MASS * barrier / HB2), fine)


def current_integral(phi, f, temp=0.0, depth=2.0):
    """Supply integral over energies from -depth about the Fermi level."""
    top = 0.0 if temp == 0 else 1.5
    energy = np.linspace(-depth, top, 60001)
    if temp == 0:
        supply = -energy
    else:
        supply = KB * temp * np.logaddexp(0, -energy / (KB * temp))
    flux = supply * np.exp(-exponent(phi - energy, f))
    pref = q**3 * m0 / (2 * np.pi**2 * hbar**3)
    return 1e-4 * pref * trapezoid(flux, energy)


def airy_transmission(phi, f, kinetic=5.0):
    """Exact transmission from a free-electron gate into a uniform field."""
    kf = (MASS * f / HB2)**(1 / 3)
    ai, aip, bi, bip = airy(kf * phi / f)
    k = np.sqrt(kinetic / HB2)
    psi, slope = bi + 1j * ai, -kf * (bip + 1j * aip) / MASS
    incident = (psi + slope / (1j * k)) / 2
    return kf / (np.pi * MASS * k * abs(incident)**2)


def image_action(phi, f):
    """WKB action with the classical image potential of the gate."""
    c = q * 1e9 / (16 * np.pi * eps0 * EPS_OPT)
    root = np.sqrt(phi**2 - 4 * f * c)
    a, b = (phi - root) / (2 * f), (phi + root) / (2 * f)
    value = quad(lambda x: np.sqrt(max(phi - f * x - c / x, 0)), a, b,
                 limit=200)[0]
    return 2 * np.sqrt(MASS / HB2) * value


def hole_action(f):
    """WKB action of channel holes in the tunnel oxide alone."""
    return 2 * np.sqrt(MASS / HB2) * quad(
        lambda x: np.sqrt(max(HOLE_BARRIER - f * x, 0)), 0, LAYERS[2][0])[0]


phi1, phi2 = W_POLY - CHI_OX, W_PT - CHI_OX
f1, f2 = field(W_POLY), field(W_PT)
s1, s2 = exponent(phi1, f1), exponent(phi2, f2)
s_mid = exponent(phi2, f1)
j1, j2 = current(phi1, f1), current(phi2, f2)
t_eq = thickness_eq(LAYERS)

# Electrostatics, with and without trapped electrons
for n in (0.0, STORED):
    for w in (W_POLY, W_PT):
        x, u, eps = poisson(w, n=n)
        assert abs((u[0] - u[1]) / 0.1 - field(w, n=n)) < 1e-8
x, u1, eps = poisson(W_POLY, n=STORED)
_, u2, _ = poisson(W_PT, n=STORED)
lift = (u2 - u1) / (W_PT - W_POLY)
s_depth = np.concatenate(([0], np.cumsum(0.1 / eps)))
assert np.allclose(lift, 1 - s_depth / s_depth[-1], atol=1e-8)

# The tunnel-oxide field grows too, and the hole barrier action falls
ft1, ft2 = [(u[-2] - u[-1]) / 0.1 for u in
            (poisson(W_POLY)[1], poisson(W_PT)[1])]
assert ft2 > ft1 and hole_action(ft2) < hole_action(ft1)

# Exponent and its total derivative from the numerical barrier
for w, s in ((W_POLY, s1), (W_PT, s2)):
    assert abs(action(w) / s - 1) < 1e-5
    phi, f, dw = w - CHI_OX, field(w), 0.01
    slope = (np.log(action(w + dw)) - np.log(action(w - dw))) / (2 * dw)
    assert abs(slope - (1.5 / phi - 1 / (f * t_eq))) < 1e-4
    assert phi / f < LAYERS[0][0]           # triangular barrier
    # logarithmic slope of the current, from the energy integral
    up, down = [np.log(current_integral(phi + d, field(w + d)))
                for d in (dw, -dw)]
    ratio_u = f * t_eq / phi
    law = (-1 + 2 / ratio_u - s * (1.5 - 1 / ratio_u)) / phi
    assert abs((up - down) / (2 * dw) / law - 1) < 0.02
    # the closed prefactor drops corrections of relative order 1/S
    assert abs(current_integral(phi, f) / current(phi, f) - 1) < 2 / s

# Exact wave solution: only slowly varying prefactors may differ. Both gates
# have a metal-like electron energy here; the much slower electrons of real
# polysilicon would make the log ratio less negative by about 1.
airy_log = np.log(airy_transmission(phi2, f2) / airy_transmission(phi1, f1))
assert abs(airy_log + s2 - s1) < 0.5

# Random stacks, charges and voltages: the barrier rises, and with a parabolic
# mass so does the action. With a two-band dispersion the action can fall for
# barriers above midgap at very low voltage.
rng = np.random.default_rng(4)
for _ in range(20):
    stack = [(rng.integers(20, 90) / 10, rng.uniform(3.5, 20))
             for _ in range(3)]
    v, n, w = rng.uniform(2, 15), rng.uniform(-0.05, 0.05), rng.uniform(4, 5.5)
    # put the trapped sheet exactly on a grid node
    stack[1] = (2 * round(stack[1][0] * 5) / 10, stack[1][1])
    low, high = poisson(w, v, n, stack)[1], poisson(w + 0.2, v, n, stack)[1]
    assert np.min(high - low) > -1e-9
    assert action(w + 0.2, v, n, stack) > action(w, v, n, stack)

# Low voltage: triangular formula has the wrong trend, true action does not
v_low, step = 2.0, 0.1
tri_a = exponent(phi1, field(W_POLY, v_low))
tri_b = exponent(phi1 + step, field(W_POLY + step, v_low))
true_a, true_b = action(W_POLY, v_low), action(W_POLY + step, v_low)
assert tri_b < tri_a and true_b > true_a

# Degenerate electron accumulation at the polysilicon surface, treated as
# bulk-like. Quantum confinement raises the Fermi level further, to roughly
# 0.5 eV above the band edge, and the current factor to a few hundred.
dos = (MASS_SI / HB2)**1.5 / (3 * np.pi**2)
n_poly = 0.1                                # 1e20 cm^-3
eta0 = (n_poly / dos)**(2 / 3)
pressure = eps0 * (3.9 * f1 * 1e9)**2 / (2 * EPS_SI) / q / 1e27
eta = brentq(lambda y: 0.4 * dos * (y**2.5 - eta0**2.5)
             - n_poly * (y - eta0) - pressure, eta0, 2)
j_acc = current(phi1 - eta, field(W_POLY - eta))


# Boltzmann estimate only: the accumulated holes are strongly degenerate.
# Fermi-Dirac statistics give roughly 0.3 to 0.4 eV and a difference of
# about 20 meV between the gates.
def channel_bending(f):
    kt = KB * 300
    energy = eps0 * (3.9 * f * 1e9)**2 / (2 * EPS_SI) / q / 1e27
    return kt * np.log(energy / (kt * ACCEPTORS))


im1, im2 = image_action(phi1, f1), image_action(phi2, f2)
fs1, fs2 = field(W_POLY, n=STORED), field(W_PT, n=STORED)
w_low = W_PT - 0.5
L10 = np.log(10)


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("Layers (nm, rel. permittivity), gate to channel:", LAYERS)
print(f"Gate voltage: {-V_ERASE:.1f} V; channel bending: {BEND:.2f} eV")
print(f"Work functions poly, Pt, Si: {W_POLY}, {W_PT}, {W_SUB} eV")
print(f"Oxide affinity: {CHI_OX} eV; tunnelling mass: {MASS} m0")
show("Equivalent stack thickness", t_eq, "nm")
print(f"Stack drop poly, Pt: {f1*t_eq:.2f}, {f2*t_eq:.2f} V")
print(f"Barrier poly, Pt: {phi1:.2f}, {phi2:.2f} eV")
print(f"Blocking field poly, Pt: {10*f1:.3f}, {10*f2:.3f} MV/cm")
show("Field increase", 100 * (f2 / f1 - 1), "%", ".1f")
print(f"Tunnel exit depth poly, Pt: {phi1/f1:.2f}, {phi2/f2:.2f} nm")
show("FN constant B", 10 * exponent(1, 1), "MV/cm per eV^1.5", ".2f")
print(f"Exponent S poly, Pt: {s1:.2f}, {s2:.2f}")
show("S with Pt barrier, poly field", s_mid, "", ".2f")
show("Barrier part of S change", s_mid - s1, "", ".2f")
show("Field part of S change", s2 - s_mid, "", ".2f")
show("Log barrier term 1.5 ln(Phi2/Phi1)", 1.5 * np.log(phi2 / phi1))
show("Log field term ln(F2/F1)", np.log(f2 / f1))
show("Local barrier term at poly", 1.5 / phi1, "1/eV")
show("Local field term at poly", 1 / (f1 * t_eq), "1/eV")
show("Break-even stack drop at poly, triangular formula only", 2 * phi1 / 3, "V", ".2f")
print(f"FN current poly, Pt: {j1:.2e}, {j2:.2e} A/cm2")
show("Current ratio Pt/poly", j2 / j1, "", ".2e")
show("Current factor, barrier only", current(phi2, f1) / j1, "", ".2e")
show("Current factor, field second", j2 / current(phi2, f1), "", ".1f")
show("Current factor, field only, poly barrier",
     current(phi1, f2) / j1, "", ".1f")
show("Prefactor ratio Pt/poly", (f2 / f1)**2 * phi1 / phi2)
show("Pulse length", PULSE * 1e3, "ms", ".0f")
print(f"Injected at fixed field poly, Pt: {j1*PULSE/q:.2e}, "
      f"{j2*PULSE/q:.2e} electrons/cm2")
show("Barrier lift at nitride per eV of W",
     1 - LAYERS[0][0] / t_eq, "eV/eV")
show("Barrier lift at poly exit depth", 1 - phi1 / f1 / t_eq, "eV/eV")
show("Exact Airy ln transmission ratio", airy_log, "", ".2f")
print(f"Tunnel-oxide field poly, Pt: {10*ft1:.3f}, {10*ft2:.3f} MV/cm")
print(f"Hole barrier: {HOLE_BARRIER} eV; hole action poly, Pt: "
      f"{hole_action(ft1):.2f}, {hole_action(ft2):.2f}")
print(f"At -2 V, W +0.1 eV: FN formula S {tri_a:.1f} -> {tri_b:.1f}")
print(f"At -2 V, W +0.1 eV: true action {true_a:.2f} -> {true_b:.2f}")
print("Neglected effects:")
print(f"Image-force exponent poly, Pt: {im1:.2f}, {im2:.2f}")
show("Exponent suppression with image force", (im2 - im1) / L10, "decades")
for temp in (300, 358):
    r1 = current_integral(phi1, f1, temp) / current_integral(phi1, f1)
    r2 = current_integral(phi2, f2, temp) / current_integral(phi2, f2)
    print(f"Thermal factor at {temp} K poly, Pt: {r1:.2f}, {r2:.2f}")
show("Poly surface Fermi energy above band edge, no confinement", eta, "eV")
show("Poly current factor from accumulation, no confinement", j_acc / j1, "", ".1f")
show("Poly supply fraction, finite band depth",
     current_integral(phi1, f1, depth=eta) / current_integral(phi1, f1))
print(f"Boltzmann channel bending (fails for these degenerate holes) poly, Pt: {channel_bending(f1):.3f}, "
      f"{channel_bending(f2):.3f} eV")
show("Stored electrons", STORED * 1e14, "1/cm2", ".1e")
print(f"Blocking field with them poly, Pt: {10*fs1:.2f}, {10*fs2:.2f} MV/cm")
show("Current ratio Pt/poly with them",
     current(phi2, fs2) / current(phi1, fs1), "", ".2e")
show("Current ratio if Pt work function is 0.5 eV lower",
     current(w_low - CHI_OX, field(w_low)) / j1, "", ".2e")
show("Current ratio for mass 0.50 m0",
     current(phi2, f2, 0.5) / current(phi1, f1, 0.5), "", ".2e")
print(f"Field / rough {BREAKDOWN:.0f} MV/cm breakdown scale poly, Pt: "
      f"{10*f1/BREAKDOWN:.2f}, {10*f2/BREAKDOWN:.2f}")
print("tests ok")
```

Output:

```
Layers (nm, rel. permittivity), gate to channel: [(7.0, 3.9), (6.0, 7.5), (4.0, 3.9)]
Gate voltage: -13.0 V; channel bending: 0.20 eV
Work functions poly, Pt, Si: 4.05, 5.6, 5.0 eV
Oxide affinity: 0.95 eV; tunnelling mass: 0.42 m0
Equivalent stack thickness: 14.120 nm
Stack drop poly, Pt: 11.85, 13.40 V
Barrier poly, Pt: 3.10, 4.65 eV
Blocking field poly, Pt: 8.392, 9.490 MV/cm
Field increase: 13.1 %
Tunnel exit depth poly, Pt: 3.69, 4.90 nm
FN constant B: 44.27 MV/cm per eV^1.5
Exponent S poly, Pt: 28.79, 46.77
S with Pt barrier, poly field: 52.89
Barrier part of S change: 24.10
Field part of S change: -6.12
Log barrier term 1.5 ln(Phi2/Phi1): 0.608
Log field term ln(F2/F1): 0.123
Local barrier term at poly: 0.484 1/eV
Local field term at poly: 0.084 1/eV
Break-even stack drop at poly, triangular formula only: 2.07 V
FN current poly, Pt: 2.61e-05, 3.45e-13 A/cm2
Current ratio Pt/poly: 1.32e-08
Current factor, barrier only: 2.27e-11
Current factor, field second: 580.6
Current factor, field only, poly barrier: 35.7
Prefactor ratio Pt/poly: 0.852
Pulse length: 10 ms
Injected at fixed field poly, Pt: 1.63e+12, 2.15e+04 electrons/cm2
Barrier lift at nitride per eV of W: 0.504 eV/eV
Barrier lift at poly exit depth: 0.738 eV/eV
Exact Airy ln transmission ratio: -18.04
Tunnel-oxide field poly, Pt: 8.392, 9.490 MV/cm
Hole barrier: 4.7 eV; hole action poly, Pt: 45.54, 43.52
At -2 V, W +0.1 eV: FN formula S 401.4 -> 376.7
At -2 V, W +0.1 eV: true action 78.99 -> 80.01
Neglected effects:
Image-force exponent poly, Pt: 26.24, 44.51
Exponent suppression with image force: 7.937 decades
Thermal factor at 300 K poly, Pt: 1.26, 1.31
Thermal factor at 358 K poly, Pt: 1.39, 1.48
Poly surface Fermi energy above band edge, no confinement: 0.212 eV
Poly current factor from accumulation, no confinement: 11.7
Poly supply fraction, finite band depth: 0.808
Boltzmann channel bending (fails for these degenerate holes) poly, Pt: 0.238, 0.244 eV
Stored electrons: 5.0e+12 1/cm2
Blocking field with them poly, Pt: 7.48, 8.58 MV/cm
Current ratio Pt/poly with them: 3.14e-09
Current ratio if Pt work function is 0.5 eV lower: 4.57e-06
Current ratio for mass 0.50 m0: 2.57e-09
Field / rough 10 MV/cm breakdown scale poly, Pt: 0.84, 0.95
tests ok
```
